# Why the NC2 planes in Mo2(NMe2)6 follow the metal-metal axis: verification in Python

```python
"""
Result under test: in Mo2(NR2)6 an upright NR2 plane (containing the Mo-Mo axis)
points the N lone pair at dxy, dx2-y2 and away from the Mo-Mo pi orbitals dxz, dyz;
a flat plane (turned 90 degrees about Mo-N) points it at dxz, dyz.
theta: Mo-Mo-N angle; phi: turn of the NR2 plane about Mo-N, 0 = upright.
Squared overlaps of a lone pair with the near Mo, normalized to sum 1:
  w_pi    = cos(phi)^2 cos(theta)^2 + sin(phi)^2 cos(2 theta)^2
  w_delta = cos(phi)^2 sin(theta)^2 + sin(phi)^2 sin(2 theta)^2 / 4
  w_sigma = 3 sin(phi)^2 sin(2 theta)^2 / 4
Overlaps are tested with six amides. The energy preference is computed for the
smaller model (H2N)3Mo-MoH3 (triple bond) with Hartree-Fock, and with PBE on
the Hartree-Fock density.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
from scipy import constants
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
KB = constants.k / constants.e
R_MM, R_MN, THETA = 2.20, 2.00, np.radians(104.0)
R_NH, R_NC, R_MH, HALF = 1.01, 1.46, 1.70, np.radians(55.0)
BASIS = {"Mo": "def2-svp", "N": "6-31g", "H": "sto-3g"}


def say(text):
    print(text, flush=True)


def ligand_frame(theta, phi, azimuth, side):
    """Unit vectors: Mo-N bond, in-plane normal to bond, lone pair."""
    radial = np.array([np.cos(azimuth), np.sin(azimuth), 0.0])
    tangent = np.array([-np.sin(azimuth), np.cos(azimuth), 0.0])
    to_other_metal = np.array([0.0, 0.0, -side])
    bond = np.sin(theta) * radial + np.cos(theta) * to_other_metal
    axial = np.cross(tangent, bond)
    in_plane = np.cos(phi) * axial + np.sin(phi) * tangent
    lone_pair = np.cos(phi) * tangent - np.sin(phi) * axial
    return bond, in_plane, lone_pair


def build(phi, substituent, length):
    """Staggered molecule: two Mo, then six N, then twelve substituents."""
    metals, nitrogens, ends, lone_pairs = [], [], [], []
    for side in (1.0, -1.0):
        metal = np.array([0.0, 0.0, side * R_MM / 2])
        metals.append(("Mo", metal))
        for k in range(3):
            azimuth = 2 * np.pi * k / 3 + (np.pi / 3 if side < 0 else 0.0)
            b, q, u = ligand_frame(THETA, phi, azimuth, side)
            n_pos = metal + R_MN * b
            nitrogens.append(("N", n_pos))
            lone_pairs.append(u)
            for sign in (1, -1):
                shift = np.cos(HALF) * b + sign * np.sin(HALF) * q
                ends.append((substituent, n_pos + length * shift))
    return metals + nitrogens + ends, lone_pairs


def build_half_amide(phi):
    """Amides on the first Mo kept, those on the second replaced by H."""
    atoms, lone_pairs = build(phi, "H", R_NH)
    second = atoms[1][1]
    hydrides = [("H", second + R_MH * (x - second) / R_MN)
                for _, x in atoms[5:8]]
    return atoms[:5] + atoms[8:14] + hydrides, lone_pairs[:3]


def weights_formula(theta, phi):
    c2, s2 = np.cos(phi) ** 2, np.sin(phi) ** 2
    return np.array([
        c2 * np.cos(theta) ** 2 + s2 * np.cos(2 * theta) ** 2,
        c2 * np.sin(theta) ** 2 + s2 * np.sin(2 * theta) ** 2 / 4,
        0.75 * s2 * np.sin(2 * theta) ** 2])


def weights_integrals(theta, phi, azimuth):
    """Same weights from Gaussian overlap integrals of one d and one p shell."""
    b, _, u = ligand_frame(theta, phi, azimuth, 1.0)
    pair = gto.M(atom=[("Mo", np.zeros(3)), ("N", R_MN * b)], spin=None,
                 basis={"Mo": [[2, [0.6, 1.0]]], "N": [[1, [0.5, 1.0]]]},
                 verbose=0)
    sq = (pair.intor("int1e_ovlp")[:5, 5:] @ u) ** 2
    # order of d functions: xy, yz, z2, xz, x2-y2
    return np.array([sq[1] + sq[3], sq[0] + sq[4], sq[2]]) / sq.sum()


for th in np.radians([90.0, 104.0, 118.0]):
    for ph in np.radians([0.0, 25.0, 90.0]):
        assert np.allclose(weights_formula(th, ph),
                           weights_integrals(th, ph, 0.37), atol=1e-8)


def make_molecule(atoms):
    return gto.M(atom=atoms, basis=BASIS, ecp={"Mo": "def2-svp"},
                 verbose=0, max_memory=1500)


def shells(mol):
    groups = {}
    for i, label in enumerate(mol.ao_labels(fmt=None)):
        groups.setdefault((label[0], label[2]), []).append(i)
    return groups


def overlap_study(phi):
    """Compact N 2p lone pairs against compact Mo 4d functions, six amides."""
    atoms, lone_pairs = build(phi, "H", R_NH)
    mol = make_molecule(atoms)
    overlap = mol.intor("int1e_ovlp")
    first_p, first_d = {}, {}
    for (atom, name), idx in shells(mol).items():
        if 2 <= atom < 8 and name[-1] == "p":
            first_p.setdefault(atom, idx)
        if atom < 2 and name[-1] == "d":
            first_d.setdefault(atom, idx)
    lone = np.zeros((mol.nao, 6))
    for n in range(6):
        lone[first_p[n + 2], n] = lone_pairs[n]
    near = lone.T @ overlap[:, first_d[0]]
    far = lone.T @ overlap[:, first_d[1]]
    singular = np.linalg.svd(near[:3], compute_uv=False) ** 2
    filled = total = 0.0
    for j, sign in enumerate((1, -1, 1, -1, 1)):
        s = sign * overlap[first_d[0][j], first_d[1][j]]
        bonding = (near[:, j] + sign * far[:, j]) ** 2 / (2 * (1 + s))
        anti = (near[:, j] - sign * far[:, j]) ** 2 / (2 * (1 - s))
        total += (bonding + anti).sum()
        if j in (1, 2, 3):
            filled += bonding.sum()
    return {"singular": 3 * singular / singular.sum(),
            "far_ratio": (far[:3] ** 2).sum() / (near[:3] ** 2).sum(),
            "filled_fraction": filled / total}


def energy_study(phi):
    atoms, lone_pairs = build_half_amide(phi)
    mol = make_molecule(atoms)
    mf = scf.RHF(mol).density_fit(auxbasis="def2-universal-jkfit")
    mf.conv_tol = 1e-6
    mf.max_cycle = 40
    mf.kernel()
    assert mf.converged
    out = {"electrons": mol.nelectron, "energy_hf": mf.e_tot * EV}

    # replace exact exchange by PBE exchange and correlation, same density
    dm = mf.make_rdm1()
    exchange = -0.25 * np.sum(dm * mf.get_jk(mol, dm)[1])
    grids = dft.gen_grid.Grids(mol)
    grids.atom_grid = {"Mo": (40, 194), "N": (25, 110), "H": (15, 50)}
    grids.build(with_non0tab=True)
    count, exc, _ = dft.numint.NumInt().nr_rks(mol, grids, "pbe,pbe", dm)
    out["energy_pbe"] = (mf.e_tot - exchange + exc) * EV
    out["count_error"] = float(count) - mol.nelectron
    assert abs(out["count_error"]) < 0.05

    nao = mol.nao
    p_lone, p_pi, p_delta, p_all = (np.zeros((nao, nao)) for _ in range(4))
    for (atom, name), idx in shells(mol).items():
        if 2 <= atom < 5 and name[-1] == "p":
            u = lone_pairs[atom - 2]
            p_lone[np.ix_(idx, idx)] = np.outer(u, u)
        if atom < 2 and name[-1] == "d":
            for j, i in enumerate(idx):
                p_all[i, i] = 1.0
                if j in (1, 3):
                    p_pi[i, i] = 1.0
                if j in (0, 4):
                    p_delta[i, i] = 1.0

    # Fock matrix in symmetrically orthogonalized functions
    val, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    coeff = (vec * np.sqrt(val)) @ vec.T @ mf.mo_coeff
    level = mf.mo_energy
    fock = (coeff * level) @ coeff.T
    nocc = mol.nelectron // 2
    out["homo"] = level[nocc - 1] * EV
    out["gap"] = (level[nocc] - level[nocc - 1]) * EV
    occ = coeff[:, :nocc]
    pi_share = np.sum(occ * (p_pi @ occ), axis=0)
    lone_share = np.sum(occ * (p_lone @ occ), axis=0)
    top = int(np.argmax(pi_share))
    out["pi_level"] = level[top] * EV
    out["pi_share"], out["pi_lone"] = pi_share[top], lone_share[top]

    def delete(p_metal):
        block = p_lone @ fock @ p_metal
        new = np.linalg.eigvalsh(fock - block - block.T)
        loss = 2 * (new[:nocc].sum() - level[:nocc].sum()) * EV
        return loss, (level[nocc - 1] - new[nocc - 1]) * EV

    out["loss_pi"], out["homo_push"] = delete(p_pi)
    out["loss_delta"], _ = delete(p_delta)
    out["loss_all"], _ = delete(p_all)
    return out


def carbon_contact(phi):
    """Shortest C...C distance between different NMe2 groups."""
    atoms, _ = build(phi, "C", R_NC)
    c = np.array([x for s, x in atoms if s == "C"])
    return min(np.linalg.norm(c[i] - c[j]) for i in range(12)
               for j in range(i) if i // 2 != j // 2)


say(f"Mo-Mo, Mo-N lengths: {R_MM:.2f}, {R_MN:.2f} angstrom")
say(f"N-H, N-C, Mo-H lengths: {R_NH:.2f}, {R_NC:.2f}, {R_MH:.2f} angstrom")
say(f"Mo-Mo-N angle: {np.degrees(THETA):.1f} degrees")
say(f"H-N-H and C-N-C angle: {2 * np.degrees(HALF):.1f} degrees")

geometry = {}
for name, ph in (("upright", 0.0), ("flat", np.pi / 2)):
    g = geometry[name] = overlap_study(ph)
    w, s = weights_formula(THETA, ph), g["singular"]
    say(f"{name}: weights pi, delta, sigma: {w[0]:.3f}, {w[1]:.3f}, {w[2]:.3f}")
    say(f"{name}: filled fraction B, near Mo only: {(w[0] + w[2]) / 2:.3f}")
    say(f"{name}: filled fraction, both Mo: {g['filled_fraction']:.3f}")
    say(f"{name}: far/near squared overlap: {g['far_ratio']:.1e}")
    say(f"{name}: squared singular values: {s[0]:.3f}, {s[1]:.3f}, {abs(s[2]):.3f}")
    say(f"{name}: shortest C...C between NMe2 groups: {carbon_contact(ph):.2f} angstrom")

# one tangential combination per Mo finds no d partner, two share the rest
assert np.allclose(geometry["upright"]["singular"], [1.5, 1.5, 0.0], atol=1e-6)
assert (geometry["upright"]["filled_fraction"]
        < 0.5 * geometry["flat"]["filled_fraction"])

result = {}
for name, ph in (("upright", 0.0), ("flat", np.pi / 2)):
    r = result[name] = energy_study(ph)
    say(f"{name}: electrons treated in (H2N)3Mo-MoH3: {r['electrons']}")
    say(f"{name}: highest filled level: {r['homo']:.2f} eV")
    say(f"{name}: Hartree-Fock level gap: {r['gap']:.2f} eV")
    say(f"{name}: filled level richest in d_pi: {r['pi_level']:.2f} eV")
    say(f"{name}: its d_pi and lone-pair shares: {r['pi_share']:.2f}, {r['pi_lone']:.2f}")
    say(f"{name}: band-energy loss, d_pi coupling deleted: {r['loss_pi']:.2f} eV")
    say(f"{name}: band-energy loss, d_delta deleted: {r['loss_delta']:.2f} eV")
    say(f"{name}: band-energy loss, all d deleted: {r['loss_all']:.2f} eV")
    say(f"{name}: top-level drop, d_pi deleted: {r['homo_push']:.3f} eV")
    say(f"{name}: grid error in electron count: {r['count_error']:.4f}")

up, flat = result["upright"], result["flat"]
difference_hf = flat["energy_hf"] - up["energy_hf"]
difference = flat["energy_pbe"] - up["energy_pbe"]
say(f"E(flat) - E(upright), Hartree-Fock: {difference_hf:.2f} eV")
say(f"same, PBE on Hartree-Fock density: {difference:.2f} eV")
assert difference_hf > 0.1
assert difference > 0.1
assert up["loss_delta"] > flat["loss_delta"]
assert flat["homo_push"] > up["homo_push"]

per_ligand = difference / 3
temperature = 350.0
angles = np.linspace(-np.pi / 2, np.pi / 2, 4001)
boltzmann = np.exp(-per_ligand * np.sin(angles) ** 2 / (KB * temperature))
spread = np.sqrt((boltzmann * angles ** 2).sum() / boltzmann.sum())
say(f"PBE difference for the joint turn, average per ligand V: {per_ligand:.3f} eV")
say(f"assumed sine-squared curve, cost per ligand of a 10 degree joint turn (overestimate): {per_ligand * np.sin(np.radians(10)) ** 2:.4f} eV")
say(f"temperature: {temperature:.0f} K, kT: {KB * temperature:.4f} eV")
say(f"assumed sine-squared curve, rms turn of one independent NR2 plane (underestimate): {np.degrees(spread):.1f} degrees")
print("OK")
```

It prints:

```
Mo-Mo, Mo-N lengths: 2.20, 2.00 angstrom
N-H, N-C, Mo-H lengths: 1.01, 1.46, 1.70 angstrom
Mo-Mo-N angle: 104.0 degrees
H-N-H and C-N-C angle: 110.0 degrees
upright: weights pi, delta, sigma: 0.059, 0.941, 0.000
upright: filled fraction B, near Mo only: 0.029
upright: filled fraction, both Mo: 0.025
upright: far/near squared overlap: 2.7e-05
upright: squared singular values: 1.500, 1.500, 0.000
upright: shortest C...C between NMe2 groups: 3.29 angstrom
flat: weights pi, delta, sigma: 0.780, 0.055, 0.165
flat: filled fraction B, near Mo only: 0.472
flat: filled fraction, both Mo: 0.436
flat: far/near squared overlap: 9.2e-04
flat: squared singular values: 1.252, 1.252, 0.496
flat: shortest C...C between NMe2 groups: 3.57 angstrom
upright: electrons treated in (H2N)3Mo-MoH3: 58
upright: highest filled level: -9.44 eV
upright: Hartree-Fock level gap: 10.38 eV
upright: filled level richest in d_pi: -9.44 eV
upright: its d_pi and lone-pair shares: 0.77, 0.01
upright: band-energy loss, d_pi coupling deleted: 1.42 eV
upright: band-energy loss, d_delta deleted: 11.59 eV
upright: band-energy loss, all d deleted: 12.71 eV
upright: top-level drop, d_pi deleted: -0.063 eV
upright: grid error in electron count: -0.0012
flat: electrons treated in (H2N)3Mo-MoH3: 58
flat: highest filled level: -8.33 eV
flat: Hartree-Fock level gap: 9.72 eV
flat: filled level richest in d_pi: -8.33 eV
flat: its d_pi and lone-pair shares: 0.56, 0.30
flat: band-energy loss, d_pi coupling deleted: 6.18 eV
flat: band-energy loss, d_delta deleted: 1.70 eV
flat: band-energy loss, all d deleted: 8.70 eV
flat: top-level drop, d_pi deleted: 0.767 eV
flat: grid error in electron count: -0.0035
E(flat) - E(upright), Hartree-Fock: 1.43 eV
same, PBE on Hartree-Fock density: 2.04 eV
PBE difference for the joint turn, average per ligand V: 0.679 eV
assumed sine-squared curve, cost per ligand of a 10 degree joint turn (overestimate): 0.0205 eV
temperature: 350 K, kT: 0.0302 eV
assumed sine-squared curve, rms turn of one independent NR2 plane (underestimate): 8.7 degrees
OK
```
